# Locality in the boomerang model: the first nonlocal correction for a CO-like $^2\Pi$ resonance

The local complex potential $V_{\rm res}(R)-i\Gamma(R)/2$ follows from the nonlocal equation for the nuclei of a temporary anion by one replacement: the energy of the departing electron, which is an operator on the nuclear motion, is set equal to the local resonance energy. This page locates that step, derives the first correction to it, and evaluates the change in the boomerang oscillations for a model of CO with weak structure.

## Premises and the nonlocal equation

A non-rotating diatomic molecule with reduced mass $M$ and bond length $R$ has the vibrational Hamiltonian $H_0=T_N+V_0(R)$, where $T_N=-(\hbar^2/2M)\,\partial_R^2$. Its eigenfunctions $\chi_v$, with energies $E_v$, form a complete set. An electron of energy $\varepsilon_i$ meets the molecule in $\chi_0$, so the total energy is $E=E_0+\varepsilon_i$. The time factor is $e^{-iEt/\hbar}$. We assume the following.

- The electron is captured into one discrete electronic state with potential curve $V_0(R)+\varepsilon_d(R)$.
- This state is orthogonal to the electron continuum, $T_N$ does not act on the electronic functions, and the continuum by itself causes no vibrational transitions.
- The coupling $V_\varepsilon$ to the energy-normalised continuum state of energy $\varepsilon$ is independent of $R$. It defines the width function $\Gamma(\varepsilon)=2\pi|V_\varepsilon|^2$, which is zero for $\varepsilon<0$.

Let $\xi(R)$ be the nuclear wave function that multiplies the discrete state. The scattered amplitude in the continuum channel $(v,\varepsilon)$ is $V_\varepsilon^*\langle\chi_v|\xi\rangle/(E-E_v-\varepsilon+i0)$. Inserting it into the equation for $\xi$ gives

$$
\left[E-T_N-V_0-\varepsilon_d\right]\xi-\sum_v F(E-E_v)\,\chi_v\langle\chi_v|\xi\rangle=V_{\varepsilon_i}\chi_0, \tag{1}
$$

$$
F(\varepsilon)=\frac{1}{2\pi}\int_0^\infty\frac{\Gamma(\tilde\varepsilon)\,d\tilde\varepsilon}{\varepsilon-\tilde\varepsilon+i0}=\Delta(\varepsilon)-\frac{i}{2}\Gamma(\varepsilon). \tag{2}
$$

Here $\Delta$ is the level shift. The sum in (1) is the operator $F(E-H_0)$ acting on $\xi$, and the resonant amplitude for the transition $0\to v$ is $V^*_{E-E_v}\langle\chi_v|\xi\rangle$. A prime will denote a derivative with respect to electron energy.

## Where locality enters

Define the local resonance energy and the anion curve by

$$
E_r(R)=\varepsilon_d(R)+\Delta\big(E_r(R)\big),\qquad V_{\rm res}=V_0+E_r. \tag{3}
$$

We require $\Delta'<1$, which makes the root $E_r$ unique. The argument of $F$ then splits as

$$
E-H_0=E_r(R)+D,\qquad D=E-T_N-V_{\rm res}. \tag{4}
$$

**The local approximation sets $D=0$ inside $F$.** Every $F(E-E_v)$ in (1) becomes $F(E_r(R))$ and leaves the sum. Closure, $\sum_v\chi_v\langle\chi_v|\xi\rangle=\xi$, then gives

$$
\left[E-T_N-U_{\rm loc}\right]\xi=V_{\varepsilon_i}\chi_0,\qquad U_{\rm loc}=V_{\rm res}-\frac{i}{2}\Gamma. \tag{5}
$$

From here on, $\Gamma$, $\Gamma'$, $\Delta'$ and $F'$ without an argument are evaluated at $E_r(R)$ and are therefore functions of $R$.

Without its source, (5) reads $D\xi=-\tfrac{i}{2}\Gamma\xi$. The operator that was set to zero thus has the size $\Gamma/2$ on the solution itself. It changes $F$ by about $-\tfrac{i}{2}\Gamma F'$, so the dimensionless slope $F'=\Delta'-i\Gamma'/2$ is the expansion parameter.

## What the local potential predicts

We take $V_{\rm res}$ to be a single well with two turning points at energy $E$, and $E_r>0$ between them. We use the WKB approximation, which drops terms of order $\hbar^2$ containing two derivatives with respect to $R$. For a complex potential $U$, let

$$
p=\sqrt{2M(E-U)},\qquad \phi(R)=\frac1\hbar\int_{R_1}^{R}p\,dR,\qquad S=\phi(R_2),
$$

where $R_1$ and $R_2$ are the complex zeros of $p$ that continue the inner and outer turning points, and $\operatorname{Re}p>0$ between them.

The solutions that decay beyond $R_1$ and beyond $R_2$ are $p^{-1/2}\sin(\phi+\pi/4)$ and $p^{-1/2}\sin(S-\phi+\pi/4)$. Their Wronskian is $-\cos S/\hbar$, and the Green function is proportional to their product divided by it. Since $1/\cos S=2e^{iS}/(1+e^{2iS})$, the amplitude carries the factor

$$
B=\frac{1}{1+e^{2iS}},\qquad 2S=\theta+i\Lambda,\qquad \rho=e^{-\Lambda}. \tag{6}
$$

Each term of the geometric series for $B$ adds one round trip of the nuclei, with phase $\theta$ and surviving amplitude $\rho$. At fixed $\rho$, the factor $|B|^2=1/(1+2\rho\cos\theta+\rho^2)$ peaks at $\theta=(2n+1)\pi$ with integer $n$. Its contrast, the difference of maximum and minimum divided by their sum, is

$$
C=\frac{2\rho}{1+\rho^2}.
$$

On this page, contrast and peak positions refer to $B$ and not to the remaining factors, which hold the overlaps with $\chi_0$ and $\chi_v$. Because $B$ is fixed by the source-free equation, that equation is the one to correct.

A small change $\delta U$ changes $p$ by $-M\,\delta U/p$. The end points contribute nothing to $\delta S$, because $p$ vanishes there. With $dt=M\,dR/p$,

$$
\delta(2S)=-\frac1\hbar\oint\delta U\,dt, \tag{7}
$$

where the integral runs over one period $\tau$ of the classical motion in $V_{\rm res}$. Taking $\delta U=-i\Gamma/2$ gives the local damping exponent

$$
\Lambda_0=\frac{1}{2\hbar}\oint\Gamma\,dt. \tag{8}
$$

Raising $E$ is equivalent to lowering $U$ by a constant, so $d\theta/dE=\tau/\hbar$. To first order in $\Gamma$, the peaks are therefore separated by the anion vibrational spacing $2\pi\hbar/\tau$.

To count orders, we hold $V_{\rm res}$ fixed and treat $\Gamma$ and each derivative of $F$ as first order in the coupling. In the local action the term of order $\Gamma^n$ carries the factor $i^n$, so the second-order term is real. Any second-order change of $\Lambda$ must come from nonlocality.

## The first correction

We now keep $D$ in $F(E_r+D)$ to first order, taking $F$ to be analytic around the values of $E_r$ on the orbit. Since $D$ does not commute with $E_r(R)$, the order of the factors matters. For any two functions $g_1(R)$ and $g_2(R)$, the product rule gives

$$
\tfrac12\left(g_1Dg_2+g_2Dg_1\right)=\tfrac12\{g_1g_2,D\}-\frac{\hbar^2}{2M}\frac{dg_1}{dR}\frac{dg_2}{dR}, \tag{9}
$$

where the braces denote the anticommutator. The last term is of the kind that WKB drops.

The part of $(E_r+D)^n$ linear in $D$ is $\sum_{j=0}^{n-1}E_r^{\,j}DE_r^{\,n-1-j}$. Pairing its terms by (9) turns it into $\tfrac n2\{E_r^{\,n-1},D\}$. Applied to each power in the series for $F$, this yields

$$
F(E_r+D)\simeq F(E_r)+\tfrac12\{F',D\}.
$$

Terms with two or more factors $D$ are left out. To leading order in $\hbar$ each $D$ acts as the number $-i\Gamma/2$, so these terms are of third order in the coupling. Reordering them produces commutators whose part of first order in $\hbar$ is odd in $p$, and that part cancels between the outward and inward legs of (7).

With (3) and (4), the source-free form of (1) becomes

$$
\tfrac12\{1-F',D\}\,\xi+\tfrac i2\Gamma\,\xi=0.
$$

Set $w=\sqrt{1-F'}$. By (9) with $g_1=g_2=w$, the first operator equals $wDw$ within WKB. Dividing by $w$ and writing $\eta=w\xi$ gives a local equation again:

$$
\left[E-T_N-V_{\rm res}+\frac{i\,\Gamma}{2(1-F')}\right]\eta=0.
$$

The factor $w$ returns to its starting value after a round trip and does not enter $S$. Expanding $1/(1-F')\simeq1+F'$, we find the second-order change of the potential:

$$
\boxed{\;\delta U=-\frac i2\Gamma F'=-\frac14\Gamma\Gamma'-\frac i2\Gamma\Delta'\;} \tag{10}
$$

The slope of the width shifts the anion curve by $-\Gamma\Gamma'/4$, and the slope of the level shift multiplies the width by $1+\Delta'$. Inserting (10) into (7) gives

$$
\delta\Lambda=\frac{1}{2\hbar}\oint\Gamma\Delta'\,dt,\qquad \delta\theta=\frac{1}{4\hbar}\oint\Gamma\Gamma'\,dt. \tag{11}
$$

The real second-order term of the local action is present with and without $\delta U$, so it drops out of these differences. Equation (11) has three consequences.

1. **Contrast.** Write $\delta\Lambda=\Lambda_0\overline{\Delta'}$, where $\overline{\Delta'}$ is the average of $\Delta'$ with weight $\Gamma\,dt$. The surviving amplitude is multiplied by $\exp(-\Lambda_0\overline{\Delta'})$. At a given $\overline{\Delta'}$, weaker structure means larger $\Lambda_0$ and hence a larger relative correction.
2. **Position.** A peak at fixed $\theta$ moves by $\delta E=-\hbar\,\delta\theta/\tau$, the time average of $-\Gamma\Gamma'/4$.
3. **Spacing.** Neighbouring peaks move by different amounts, so the spacing changes by the fraction $d(\delta E)/dE$.

## A check to all orders in the coupling

To leading order in $\hbar$, $T_N$ acts on a WKB wave as the number $p^2/2M$. The operator $E-H_0$ then acts as $z=E-p^2/2M-V_0$, and the source-free form of (1) becomes

$$
z=\varepsilon_d(R)+F(z),\qquad U_{\rm pole}=V_0(R)+z(R), \tag{12}
$$

with $F$ continued analytically from the positive real axis. The root $z(R)$ that tends to $E_r$ at vanishing coupling is the resonance pole for fixed nuclei.

Expanding (12) about $E_r$ gives $z-E_r=-\tfrac i2\Gamma+F'(z-E_r)+\dots$, and one iteration reproduces (10). A local potential built from the pole $z(R)$ therefore already contains the correction, while one built from $E_r$ and $\Gamma(E_r)$ lacks it.

## Size in a model of CO

The nuclear masses are 12 amu and 16 amu, so $M$ is 6.86 amu. All other molecular parameters are assumed, and the results belong to the model and not to the real molecule. With $x$ the displacement from the neutral equilibrium, we take

$$
V_0=\tfrac12M\omega^2x^2,\qquad \varepsilon_d=\varepsilon_0-fx.
$$

The two components of the $\Pi$ state are taken as uncoupled, and long-range forces are omitted. The lowest partial wave of $\Pi$ symmetry in a heteronuclear molecule has $l=1$, for which Wigner's threshold law gives $\Gamma\propto\varepsilon^{3/2}$. We choose a width function with this threshold behaviour. The substitution $\tilde\varepsilon=bk^2$ makes the integrand of (2) rational, and with $u=\varepsilon/b>0$ we obtain

$$
\Gamma(\varepsilon)=\frac{2A\,u^{3/2}}{(1+u)^2},\qquad \Delta(\varepsilon)=-\frac A2\,\frac{1+3u}{(1+u)^2},
$$

$$
\Gamma'(\varepsilon)=\frac Ab\,\frac{u^{1/2}(3-u)}{(1+u)^3},\qquad \Delta'(\varepsilon)=-\frac{A}{2b}\,\frac{1-3u}{(1+u)^3}. \tag{13}
$$

The assumed values are $\hbar\omega$ = 0.25 eV, $\varepsilon_0$ = 4 eV, $f$ = 8 eV/Å, $A$ = 4 eV and $b$ = 10 eV. At $x=0$ they give a resonance energy of 1.79 eV and a width of 0.435 eV. The incident energy is 1.8 eV, and $E=\varepsilon_i+\hbar\omega/2$.

Equation (3) gives $x=[\varepsilon_0+\Delta(E_r)-E_r]/f$, so $E_r$ can serve as the integration variable. For any function $g$ on the orbit,

$$
\oint g\,dt=\frac{\sqrt{2M}}{f}\int\frac{g\,(1-\Delta')\,dE_r}{\sqrt{E-V_{\rm res}}},
$$

taken from the value of $E_r$ at the outer turning point to its value at the inner one. At these points the model gives:

| Turning point | $x$ (Å) | $E_r$ (eV) | $\Gamma$ (eV) | $\Delta'$ | $\Gamma'$ | $\lvert F'\rvert$ |
|---|---|---|---|---|---|---|
| inner | −0.0162 | 1.91 | 0.471 | −0.0505 | 0.291 | 0.154 |
| outer | 0.160 | 0.621 | 0.110 | −0.136 | 0.244 | 0.183 |

The period is 16.3 fs, and the anion spacing is 254 meV.

The next table compares (8) and (11) with the unexpanded actions of $U_{\rm loc}$ and $U_{\rm pole}$. These are evaluated as $2S=\hbar^{-1}\oint p\,dR$ on a contour that encloses both complex turning points, using $x=[\varepsilon_0+F(z)-z]/f$ for the pole potential.

| Treatment | $\Lambda$ | $\rho$ | $C$ |
|---|---|---|---|
| local, from (8) | 3.53 | 0.0293 | 0.0585 |
| first correction added, from (11) | 3.26 | 0.0384 | 0.0767 |
| $U_{\rm loc}$, unexpanded action | 3.53 | 0.0293 | 0.0585 |
| $U_{\rm pole}$, unexpanded action | 3.26 | 0.0384 | 0.0767 |

**Contrast.** The first correction lowers the orbit-averaged width by 7.7 percent. Because the width stands in an exponent, the contrast rises by the larger amount of 31 percent. The structure remains weak, with $\rho$ below one twentieth in all four rows. Equation (11) gives $\delta\Lambda$ = −0.271, and the difference of the two unexpanded actions gives −0.271.

**Position and spacing.** Equation (11) gives $\delta\theta$ = 0.501 rad, against 0.446 rad from the unexpanded actions. The first correction moves the peaks down by 20.2 meV, which is 8.0 percent of the spacing. At the same order, the spacing itself changes by −0.067 percent.

**Sign.** By (13), $\Delta'$ is negative below $\varepsilon=b/3$, which is 3.33 eV here. The whole orbit lies below this energy, so the correction raises the contrast. For an orbit lying above $b/3$, (11) would lower it. The peaks move down as long as $\Gamma'>0$ on the orbit, which holds below $\varepsilon=3b$. Both signs thus follow from the assumed energy dependence of the width.

These results hold for one discrete state with $R$-independent coupling, WKB motion in a single well, and an orbit that stays above the electron threshold. Equations (10) and (11) additionally require the expansion in $F'$ and in the higher derivatives of $F$ to be valid, and the local value of the contrast requires $|\Lambda_0\overline{\Delta'}|\ll1$ as well.